# The Jiles–Atherton equation and what its parameters mean

**Student:** A magnetisation that depends on its own history should need a whole record of past fields. How can one first-order differential equation describe a Terfenol-D rod under compression?

**Lecturer:** By premises that compress the history into one state variable. The rod is uniform and its temperature is constant. The magnetisation $M$ and the internal field $H$ lie along its axis, both in A/m. An axial stress $\sigma$, positive for tension, is held constant. The strain due to magnetisation is a single-valued function of $M$,
$$\lambda(M)=\lambda_m\left(\frac{M}{M_s}\right)^2,$$
where $M_s$ is the saturation magnetisation and $\lambda_m$ is the strain between $M=0$ and $M=M_s$.

**Student:** Where does the stress act on the magnetisation?

**Lecturer:** Through the energy density. I take a mean-field coupling with coefficient $\alpha_0$ and add the work term of the stress:
$$E=-\mu_0HM-\tfrac12\mu_0\alpha_0M^2-\sigma\lambda(M).$$
The effective field is $H_e=-(1/\mu_0)\,\partial E/\partial M$. Differentiating term by term gives
$$H_e=H+\alpha M,\qquad \alpha=\alpha_0+\frac{2\sigma\lambda_m}{\mu_0M_s^2}. \tag{1}$$
The stress term is linear in $M$ because the strain is quadratic. For $\lambda_m>0$, compression means $\sigma<0$ and lowers $\alpha$.

## The curve without pinning

**Student:** And if nothing hindered the domain walls?

**Lecturer:** Then the magnetisation would take its anhysteretic value. The premise is a Langevin function of the effective field, with a shape parameter $a>0$ in A/m:
$$M_{an}(H_e)=M_s\,L(H_e/a),\qquad L(x)=\coth x-\frac1x. \tag{2}$$
Stress enters this model through $\alpha$, while $a$ is held fixed. Near the origin $\coth x=1/x+x/3-x^3/45+\dots$, so $L(x)=x/3-x^3/45+\dots$

**Student:** Then the initial slope is $M_s/3a$.

**Lecturer:** Against $H_e$, yes. Against $H$ you have to let the magnetisation feed back. On the anhysteretic curve $M=M_{an}(H+\alpha M)$, and to first order
$$M=\frac{M_s}{3a}(H+\alpha M).$$
Collecting the terms in $M$ gives
$$\chi_{an}=\left.\frac{dM}{dH}\right|_{0}=\frac{M_s}{3a-\alpha M_s},\qquad \alpha M_s<3a. \tag{3}$$
The inequality keeps the slope positive and finite.

**Student:** So is $M_{an}$ in the hysteresis equation this self-consistent curve?

**Lecturer:** No. There, $M_{an}$ means the function (2) evaluated at $H_e=H+\alpha M$ with the magnetisation $M$ that the rod has at that moment. The two readings agree when the rod is on the anhysteretic curve.

## The cost of pinning

**Student:** Now the loss. Why should it be proportional to the change in magnetisation?

**Lecturer:** Suppose pinning sites have a uniform density $n$ and each costs an energy $\varepsilon$ when a wall sweeps over it. Sweeping a volume fraction $dv$ costs $n\varepsilon\,dv$ per unit volume. Let the same sweep change the irreversible magnetisation by $|dM_{irr}|=qM_s\,dv$, with a fixed number $q$. Eliminating $dv$,
$$dW_{pin}=\frac{n\varepsilon}{qM_s}|dM_{irr}|\equiv\mu_0k\,|dM_{irr}|. \tag{4}$$
With this convention $k$ is a field in A/m. Let $\delta=+1$ while $H$ rises and $\delta=-1$ while it falls. When $M_{irr}$ follows the field, $|dM_{irr}|=\delta\,dM_{irr}$.

The energy balance is the central premise. For each step of the effective field,
$$\mu_0M_{an}\,dH_e=\mu_0M_{irr}\,dH_e+\mu_0k\delta\,dM_{irr}. \tag{5}$$

**Student:** I object. The work done by a field source is $\mu_0H\,dM$, and you have written $M\,dH_e$.

**Lecturer:** The objection is right for a single step, so (5) has to be called a constitutive premise. Its energy content can be checked on a closed cycle. Take $M=M_{irr}$ and a cycle on which (5) holds throughout. Since $\oint M\,dM=0$ and $\oint d(H_eM)=0$,
$$\mu_0\oint H\,dM=\mu_0\oint H_e\,dM=-\mu_0\oint M\,dH_e.$$
Also $\oint M_{an}(H_e)\,dH_e=0$, because $M_{an}$ is a single-valued function of $H_e$. Integrating (5) therefore gives
$$\mu_0\oint H\,dM=\mu_0k\oint|dM|. \tag{6}$$
The constant stress does no net work, since $\oint\sigma\,d\lambda=0$. The work supplied in the cycle thus equals the pinning loss.

## The differential equation

**Student:** Then divide (5) by $dH_e$.

**Lecturer:** That gives
$$\frac{dM_{irr}}{dH_e}=\frac{M_{an}-M_{irr}}{k\delta}. \tag{7}$$
To return to the applied field, use $dH_e=dH+\alpha\,dM$:
$$\frac{dM_{irr}}{dH}=\frac{M_{an}-M_{irr}}{k\delta}\left(1+\alpha\frac{dM}{dH}\right). \tag{8}$$
If all magnetisation is irreversible, $dM=dM_{irr}$. Move the term with $\alpha$ to the left and multiply by $k\delta$:
$$\left[k\delta-\alpha(M_{an}-M_{irr})\right]\frac{dM_{irr}}{dH}=M_{an}-M_{irr}.$$
Division yields the Jiles–Atherton equation
$$\boxed{\frac{dM_{irr}}{dH}=\frac{M_{an}-M_{irr}}{k\delta-\alpha(M_{an}-M_{irr})}} \tag{9}$$

**Student:** What if walls also bend reversibly?

**Lecturer:** Add a reversible part, with $0\le c<1$:
$$M=M_{irr}+c(M_{an}-M_{irr})=(1-c)M_{irr}+cM_{an}.$$
Its derivative with respect to $H_e$ is
$$X=(1-c)\frac{M_{an}-M_{irr}}{k\delta}+c\frac{dM_{an}}{dH_e}.$$
Since $dM=X(dH+\alpha\,dM)$,
$$\frac{dM}{dH}=\frac{X}{1-\alpha X}. \tag{10}$$
With $c\ne0$ and $H_e=H+\alpha M$, the irreversible part obeys (8), with $dM/dH$ taken from (10). Equation (9) is its form for $c=0$.

In the demagnetised state $H=M=M_{irr}=M_{an}=0$, so $X=cM_s/3a$. The initial susceptibility follows from (10):
$$\chi_{in}=\frac{cM_s}{3a-\alpha cM_s}. \tag{11}$$
For $c=0$ it vanishes.

**Student:** I can break (9). Raise the field, stop below the anhysteretic curve, and reverse. Now $\delta=-1$ but $M_{an}-M_{irr}$ is still positive. By (7), $M_{irr}$ grows while $H_e$ falls.

**Lecturer:** In that case $\delta\,dM_{irr}<0$, and (5) would count a negative loss. That contradicts (4). The model therefore needs one more rule: $dM_{irr}=0$ while $\delta(M_{an}-M_{irr})<0$. Equation (7) resumes when the difference has changed sign.

## The major loop in closed form

**Student:** Can we solve the equation, or must we trust its slope?

**Lecturer:** For $c=0$ it is linear in the right variable. Write $x=H_e$. On the rising branch, (7) reads $k\,dM/dx+M=M_{an}(x)$. Multiply by $e^{x/k}/k$:
$$\frac{d}{dx}\left(e^{x/k}M\right)=\frac1k e^{x/k}M_{an}(x).$$
Start from negative saturation at $x\to-\infty$. Since $M$ is bounded, $e^{x/k}M$ vanishes there. Integrating and substituting $s=x-ku$ for the integration variable,
$$M_\uparrow(x)=\int_0^\infty e^{-u}M_{an}(x-ku)\,du. \tag{12}$$
The rising branch is an average of the anhysteretic curve over earlier effective fields. The falling branch has $x+ku$ in place of $x-ku$.

**Student:** Plotted against $H$, might that branch fold over?

**Lecturer:** Under the condition in (3) it does not. Differentiating (12) shows that $dM_\uparrow/dx$ is the same average of $dM_{an}/dx$. The Langevin function has the series
$$L(y)=\sum_{m=1}^{\infty}\frac{2y}{y^2+m^2\pi^2}.$$
The derivative of each term is at most $2/(m^2\pi^2)$, and these bounds add up to $1/3$. Also $L'(y)=1/y^2-1/\sinh^2y>0$ for $y\neq0$, because $|\sinh y|>|y|$. Hence
$$0<\frac{dM_\uparrow}{dx}\le\frac{M_s}{3a}.$$
If $\alpha M_s<3a$, then $dH/dx=1-\alpha\,dM_\uparrow/dx$ is positive. So $H$ and $H_e$ rise together.

**Student:** Does this loop reproduce the loss in (6)?

**Lecturer:** Its area is $\int(M_\downarrow-M_\uparrow)\,dx$. For a fixed shift $s=ku$, the area between $M_{an}(x+s)$ and $M_{an}(x-s)$ is the horizontal separation $2s$ times the height $2M_s$. Averaging with $\int_0^\infty ue^{-u}du=1$ gives $4kM_s$. The gap between the branches falls as $1/x^2$ at the tips, so closing them adds nothing in the limit of large field. Thus
$$W=4\mu_0kM_s \tag{13}$$
per unit volume and cycle. Equation (6) says the same, because $M$ travels $2M_s$ up and $2M_s$ down.

## Reading the pinning parameter from the loop

**Student:** I have a measured loop. Where is $k$?

**Lecturer:** Go to the coercive point on the rising branch, with $c=0$. There $M=0$, $\delta=+1$ and $H=H_c$. Equation (1) gives $H_e=H_c$ as well. Let $\chi_c$ be the slope $dM/dH$ at this point. From (9),
$$\chi_c=\frac{M_{an}(H_c)}{k-\alpha M_{an}(H_c)}. \tag{14}$$
Multiply by the denominator, divide by $\chi_c$, and solve:
$$\boxed{k=M_{an}(H_c)\left(\alpha+\frac1{\chi_c}\right)} \tag{15}$$
Here $M_{an}(H_c)=M_sL(H_c/a)$.

**Student:** That uses $\alpha$, which I may not know.

**Lecturer:** Remanence supplies another relation. On the falling branch at $H=0$, let $M=M_r$ and let the slope be $\chi_r$. Put $D=M_{an}(\alpha M_r)-M_r$. With $\delta=-1$, (9) gives $\chi_r=D/(-k-\alpha D)$, hence $D(1+\alpha\chi_r)=-k\chi_r$ and
$$M_r=M_{an}(\alpha M_r)+\frac{k}{\alpha+1/\chi_r}. \tag{16}$$
For known $M_s$, equations (3), (15) and (16) are three conditions on $a$, $\alpha$ and $k$.

**Student:** People tell me simply to set $k=H_c$. Formula (15) does not look like that.

**Lecturer:** The shortcut follows when $k\ll a$, which is the sense of "soft" I will use. Set $\kappa=k/a$ and evaluate (12) at $x=k$:
$$\frac{M_\uparrow(k)}{M_s}=\int_0^\infty e^{-u}L\big(\kappa(1-u)\big)\,du.$$
The linear term of $L$ averages to zero, because the mean of $u$ is one. The mean of $(1-u)^3$ is $-2$, so the cubic term leaves
$$\frac{M_\uparrow(k)}{M_s}=\frac{2\kappa^3}{45}+O(\kappa^5).$$
The slope near this point is $dM_\uparrow/dx=(M_s/3a)[1+O(\kappa^2)]$. The zero therefore lies below $k$ by the ratio of these two quantities:
$$H_c=k\left[1-\frac{2}{15}\left(\frac ka\right)^2+O\!\left(\frac{k^4}{a^4}\right)\right]. \tag{17}$$
So $H_c/k\to1$ as $k/a\to0$.

**Student:** There is no $\alpha$ in (17). Does stress leave the coercive field alone?

**Lecturer:** In this model, with $a$ and $k$ fixed, yes. Equation (12) contains no $\alpha$, and at $M=0$ the two fields coincide. Stress changes the slope $\chi_c$, and the term $\alpha$ in (15) compensates that change.

## A compressed rod in numbers

**Student:** Put numbers on it.

**Lecturer:** Take a model Terfenol-D rod with $c=0$ under a compressive stress of 10⁷ Pa. The following parameters are assumed:

| Parameter | Assumed value |
|---|---|
| $M_s$ | 7.5 × 10⁵ A/m |
| $a$ | 8000 A/m |
| $k$ | 4000 A/m |
| $\alpha_0$ | 0.01 |
| $\lambda_m$ | 0.001 |

Compression makes $\sigma$ negative, and (1) gives $\alpha=$ −0.0183. From (3), the anhysteretic slope is $\chi_{an}=$ 19.9. Without stress it would be 45.5, so compression flattens the curve.

**Student:** And the coercive field? Here $k/a$ is 0.500, which is hardly tiny.

**Lecturer:** Then use the zero of (12) instead of the expansion. Newton's method starts at $x=k$ and takes its slope from (7), $dM_\uparrow/dx=(M_{an}-M_\uparrow)/k$. It gives $H_c=$ 3900 A/m. This is below $k$ by 2.5 percent.

At that field $M_{an}(H_c)=$ 1.20 × 10⁵ A/m, and (14) gives $\chi_c=$ 19.4.

**Student:** Now pretend I know only the loop and $\alpha$, $a$ and $M_s$. Can I recover $k$?

**Lecturer:** Take the slope from the closed-form branch by the difference between the points $H_e=H_c\pm$ 0.01 $a$, without using (14), and convert it with (10). The result is $\chi_c=$ 19.4. Inserting it into (15) returns $k=$ 4000 A/m, the assumed value. By (13), one major loop of this model rod dissipates 1.51 × 10⁴ J/m³, with or without the stress.